Silicon Sites with Three Independent Paths in an Organosilicate Network

A low-k organosilicate film can be made from methylsilanetriol, CH₃Si(OH)₃. Its methyl group stays inert. Two silanol groups, SiOH, condense to one Si–O–Si bond and release water, so each silicon site can form at most three network bonds. Let p be the conversion, the fraction of the original silanol groups that have condensed. There are 3p silanol groups condensed per silicon, and two are used per bond, which gives 3p/2 bonds per silicon.

The ideal model makes three assumptions. Every group has condensed with the same probability p, independently of the other groups on its site. The partner of a condensed group is picked at random among all groups. Short closed loops are negligibly rare, in the gel as well as in finite clusters, so that in a very large system the surroundings of a site form a tree out to any fixed number of bonds. This is a mean-field model: it knows which sites are bonded, but not where they lie in space.

Paths from a site are called independent if they share no bond. They then share no intermediate site either: passing through a site uses two of its bonds, so two paths through it would need four, and it has at most three.

**(a) An arm is one of the three original groups of a site, reacted or not. Find the probability u that an arm fails to lead to the infinite network.**

Let uₙ be the probability that an arm fails to reach a distance of n bonds. Every arm reaches distance zero, so u₀ = 0.

For n ≥ 1 there are two ways to fail. With probability 1 − p the group has not condensed and the arm ends at once. With probability p it has condensed, and its partner site offers two further arms. Both must then fail to reach n − 1 bonds. They lie in separate branches of the tree, so their probabilities multiply:

uₙ = 1 − p + p uₙ₋₁².

If uₙ tends to a limit u, that limit obeys u = 1 − p + p u². Moving all terms to one side and factorizing gives

p u² − u + 1 − p = (u − 1)[p u − (1 − p)] = 0.

Expanding the product confirms it: p u² − (1 − p)u − p u + (1 − p) = p u² − u + 1 − p. The two roots are

u = 1 and u = (1 − p)/p.

The recursion itself decides between them. Write F(x) = 1 − p + p x², which increases with x for x ≥ 0. Since u₁ = 1 − p ≥ u₀, applying F repeatedly to both sides gives uₙ₊₁ ≥ uₙ, so the sequence never falls. If u* is either root, then u₀ ≤ u*, and applying F repeatedly gives uₙ ≤ F(u*) = u*. The sequence is therefore bounded by both roots, and it converges to the smaller one:

u = 1 for p ≤ 1/2,
u = (1 − p)/p for p > 1/2.

The roots cross at p = 1/2, which is the gel point. Below it every arm ends with probability one. Above it an arm is endless with probability

1 − u = 1 − (1 − p)/p = (2p − 1)/p.

An arm that reaches every distance contains an endless path, because each site on the way has a limited number of onward bonds. In a large random network the endless arms of the tree correspond to arms that lead into one giant cluster, the gel.

**(b) Find the fraction of all silicon sites that have three independent paths to the infinite network. Examine it near the gel point and near full conversion.**

A path must leave the site through one of its arms, and independent paths must use different arms. Conversely, endless arms lie in separate branches and supply independent paths. The number of independent paths is thus the number of endless arms. The three arms are statistically independent, so the fraction of sites with k paths is binomial:

X_k = [3!/(k!(3 − k)!)] (1 − u)ᵏ u³⁻ᵏ.

For k = 3 this gives

X₃ = [(2p − 1)/p]³ for p > 1/2,
X₃ = 0 for p ≤ 1/2.

The condition on p matters. At p = 0.40 the bare cube equals −0.125, which cannot be a fraction; the true value there is zero, because u = 1.

The reference population also matters. X₃ counts sites relative to all silicon, including the sol, which is the material in finite clusters. A site belongs to the sol if all its arms are finite, so the gel holds a fraction 1 − u³ of the silicon. Among gel sites alone the three-path fraction is X₃/(1 − u³).

Having three bonds is necessary for three paths, but not sufficient. Above the gel point u < 1, and the equation for u can be written 1 − u = p(1 − u²). Hence

X₃ = p³ (1 − u²)³.

The factor p³ is the fraction of fully condensed sites. The second factor requires that, beyond each of the three bonds, the partner's two further arms are not both finite.

Just above the gel point set p = 1/2 + ε with ε small and positive. Then 1 − u = 2ε/p ≈ 4ε, and to leading order

X₃ ≈ 64 ε³.

The gel fraction is 1 − u³ = (1 − u)(1 + u + u²) ≈ 3(4ε) = 12ε. The gel therefore grows linearly while its three-path sites grow as the cube. Two-path sites number X₂ ≈ 3(4ε)² = 48ε², which is also small compared with 12ε. The young gel therefore consists almost entirely of dangling material, whose sites have a single path.

Near full conversion set p = 1 − δ. Then u = δ/(1 − δ) ≈ δ, and

X₃ ≈ 1 − 3δ.

There are 3δ residual silanol groups per silicon. To first order each one removes one three-path site, namely its own. At second order two corrections cancel. Sites with two silanols were counted twice, which adds 3δ²; each of them is also a dead end that spoils its neighbour, which removes 3δ². The expansion is X₃ = 1 − 3δ + 2δ³ + ….

**(c) Derive X₃ a second time by counting the closed loops of the gel.**

For a connected network the number of independent loops is bonds minus sites plus one. Divided by the number of silicon sites, the final one vanishes in a large system.

A bond lies outside the gel if the two further arms at each of its ends are all finite, which has probability u⁴. The gel thus contains (3p/2)(1 − u⁴) bonds and 1 − u³ sites per silicon. The number of loops per silicon is

L = (3p/2)(1 − u⁴) − (1 − u³).

Above the gel point u = (1 − p)/p, so p = 1/(1 + u). With 1 − u⁴ = (1 − u)(1 + u)(1 + u²), the factor 1 + u cancels:

L = (3/2)(1 − u)(1 + u²) − (1 − u)(1 + u + u²)
= [(1 − u)/2] [3 + 3u² − 2 − 2u − 2u²]
= [(1 − u)/2] [1 − 2u + u²]
= (1 − u)³/2.

Now relate L to the sites. Strip the gel of its dead ends, one end site at a time. Each removal takes away one site and one bond, so bonds minus sites does not change. What remains are sites with two endless arms, which keep two bonds, and sites with three, which keep three. Each bond has two ends, so

L = (2X₂ + 3X₃)/2 − (X₂ + X₃) = X₃/2.

Comparing the two expressions gives X₃ = (1 − u)³ again. The two-path sites cancel because they only lengthen the strands between junctions.

Random networks of 160000 sites, bonded without reference to these formulas, provide a test. At p = 0.85 the law gives X₃ = 0.5585; stripping the dead ends of the network leaves 0.5583. The counted loops, 0.2791 per silicon, agree with X₃/2. At p = 0.60 the law gives 0.0370 and a single random network 0.0386. At p = 0.40 the largest cluster holds only 0.00054 of the silicon.

**(d) "Infinite" is an idealization. How many bonds must an arm be followed before its fate is practically settled?**

Subtract the equation for u from the recursion:

uₙ − u = p(uₙ₋₁² − u²) = p(uₙ₋₁ + u)(uₙ₋₁ − u).

Once uₙ₋₁ is close to u, the sum in brackets is close to 2u. Each further bond then multiplies the error by

2pu = 2(1 − p) for p > 1/2.

At p = 0.85 this ratio is 0.30. Starting from u₀ = 0, five bonds suffice to bring (1 − uₙ)³ within 0.001 of X₃. With a rough Si–Si distance of 0.31 nm across one oxygen, five bonds span at most about 1.6 nm. In a film tens of nanometres thick, most sites are therefore far enough from the surfaces for the limit to be meaningful. At the gel point the ratio tends to one, the necessary distance grows without bound, and this argument fails.

**(e) Apply the result to a partly cured methylsilsesquioxane film with p = 0.85 and density 1.3 g/cm³.**

Both inputs are rough values for this kind of material. The finite-arm probability is

u = 0.15/0.85 = 0.1765,

so 1 − u = 0.8235 and

X₃ = 0.8235³ = 0.5585.

About 56 % of the silicon sites have three independent paths. The other sites divide into 35.9 % with two paths, 7.7 % with one and 0.55 % with none. The last group is the sol. Since it is so small, restricting the count to the gel raises the three-path fraction only to 0.5616.

This distribution was tested by finding the largest number of bond-disjoint paths from each of 5000 sites to sites nine bonds away. Three paths were found for 0.5646 of them. The standard error of such a count is √(0.56 × 0.44/5000) ≈ 0.007, so the difference from 0.5585 is within the sampling scatter.

To obtain densities, note that each silicon carries one methyl group, 3p/2 = 1.275 bridging oxygens and 3(1 − p) = 0.45 hydroxyl groups. This unit has a molar mass of 71.17 g/mol. The silicon density is

n = (1.3 g/cm³)(6.022 × 10²³ mol⁻¹)/(71.17 g/mol) = 1.10 × 10²² cm⁻³ = 11.0 nm⁻³.

The density of three-path sites is 0.5585 × 11.0 = 6.1 nm⁻³, and that of residual silanols is 0.45 × 11.0 = 4.95 nm⁻³, or about 5 nm⁻³.

The result is sensitive to cure. Differentiating X₃ = (2 − 1/p)³ gives

dX₃/dp = 3(2 − 1/p)²/p²,

which is about 2.8 at p = 0.85. Raising the conversion by 0.01 adds 0.028 to X₃. An uncertainty of a few hundredths in p therefore makes the later digits of X₃ irrelevant for a real film.

**(f) Methylsilanetriol readily forms small rings. Suppose a fraction c of the silicon sits in siloxane rings of four silicon atoms each, while the total conversion p is held fixed. Find the new gel point and three-path fraction.**

Each ring site has spent two groups inside its ring and has one outer group left. Per silicon, 2c groups are used in rings. Of the remaining 3 − 2c groups, 3p − 2c have condensed, which requires 3p ≥ 2c. Their conversion is

q = (3p − 2c)/(3 − 2c).

Let these remaining groups bond at random. The partner of a condensed one belongs to a ring with probability

w = c/(3 − 2c).

Let v be the probability that an arm outside the rings is finite. On entering a ring through one site, one finds three other outer arms, and all must be finite. On entering an ordinary site one finds two. Hence

v = 1 − q + q[w v³ + (1 − w)v²] ≡ G(v).

As in (a), the smallest root applies. The value v = 1 is always a root. G is convex for v ≥ 0, so its graph lies above its tangent at v = 1. If the slope there is at most one, there is no smaller root. If the slope exceeds one, G lies below the line G = v just under v = 1, while G(0) = 1 − q ≥ 0, so a smaller root exists. Gelation occurs at slope one:

q[3w + 2(1 − w)] = q(2 + w) = 1.

For c = 1 one has w = 1 and q = 1/3. Then 3p = 2 + 1/3 and p = 7/9 ≈ 0.778. For c = 0.5 one has w = 1/4 and q = 4/9. Then 3p = 1 + 2(4/9) and p ≈ 0.630. Both values lie above 1/2, so these rings delay gelation. Part of the delay is a wasted bond: three of the four bonds in a ring already hold its sites together, and the fourth only closes the loop. For c = 1 this bond accounts for 1/6 in p out of a delay of 0.278. Gathering bonds into small equal units delays gelation even without loops: open chains of four sites have six free groups, gel at q = 1/5, and so at p = 0.6. In random networks made entirely from rings, the largest cluster holds 0.0015 of the silicon at p = 0.75 and 0.5541 at p = 0.80, on either side of the predicted point.

An ordinary site still needs three endless arms, with probability s³, where s = 1 − v. A ring site needs its own outer arm to be endless. Its two ring bonds must also lead to different exits, so at least two of the other three outer arms must be endless. If two are, one is reached by going round the ring one way and the other by going the other way. If only one is, both routes need the same exit bond. Therefore

X₃ = (1 − c)s³ + c s(s³ + 3s²v).

For p = 0.85 and c = 0.5, solving for v gives 0.2718, so s = 0.7282. The ordinary sites contribute 0.5 × 0.386 and the ring sites 0.5 × 0.596, and

X₃ ≈ 0.491.

This is 12 % below the ideal value. A direct count of disjoint paths from 6000 sites gave 0.484, about one standard error lower. The two populations move in opposite directions from 0.5585: ring sites gain because two of their bonds are certain, whereas ordinary sites suffer from the lower conversion q = 0.775 outside the rings. A ring site is fully condensed with probability q = 0.775, an ordinary site with q³ = 0.465. The ring itself is a handicap: once fully condensed, a ring site has three paths with probability 0.77, an ordinary site with 0.83.

**(g) Estimate the effect of closed cages and of unequal reactivity, and compare the model with real films.**

Let a fraction d of the silicon form closed cages of eight sites, fully condensed and detached from the network. At fixed total conversion the rest has conversion

p′ = (p − d)/(1 − d),

with p ≥ d. The rest obeys the ideal law, but its sites are only a fraction 1 − d of the total:

X₃ = (1 − d)[(2p′ − 1)/p′]³ for p′ > 1/2.

With d = 0.2 and p = 0.85, p′ = 0.65/0.80 = 0.8125 and X₃ = 0.8 × (0.625/0.8125)³ = 0.364. This is 35 % below the ideal value. A cage costs more than its own sites because it also takes bonds that the remaining material would have used.

One kind of unequal reactivity was examined by growing networks of 80000 sites one bond at a time. Each bond already on a site halved the reactivity of its remaining groups. At the same p = 0.85, the fully condensed fraction fell from 0.615 to 0.563, but X₃ fell only from 0.559 to 0.550. A larger share of the fully condensed sites thus had three paths. Counting bonds shows that dead ends had become rarer. Let f_k be the fraction of sites with k bonds. The fractions sum to one and the mean number of bonds is 3p, so f₁ + 2f₀ = 2 − 3p + f₃. This fell from 0.065 to 0.013, and single-bond sites are where the dead ends of the gel terminate. The small drop in X₃ is forced by counting. All bonds minus all sites is 3p/2 − 1 per silicon; the gel contributes L = X₃/2 and each finite cluster, being a tree, contributes −1. Hence X₃ = 3p − 2 + 2N_c, with N_c the number of finite clusters per silicon, and X₃ cannot fall below 3p − 2 = 0.550 however strongly reactivity decreases. The opposite case is not small: if each bond doubles the reactivity, more sol remains and X₃ rises to about 0.64.

Space sets another limit. The ideal tree has on average 3p(2p)ᵍ⁻¹ sites at a distance of g bonds. At p = 0.85, including the central site, it has about 3600 sites within 13 bonds. A sphere whose radius is 13 fully stretched steps, 4.0 nm, has room for only about 3000 at the film's density. Loops must therefore appear by that distance at the latest. Bent paths crowd much sooner: a rough estimate with free torsions, Si–Si–Si angles of 110° to 125° and no excluded volume overfills space after about four to seven bonds, comparable to the five bonds needed in part (d). The tree is a local approximation, not a picture of the whole film.

In real methylsilsesquioxane the assumption that fails most clearly is the absence of small loops. Rings and cages are familiar products of its condensation, and gelation comes well above p = 1/2. The fractions c = 0.5 and d = 0.2 are chosen to show sizes, not measured compositions; for them the ideal X₃ is too high by 0.07 and 0.19 in absolute terms. The density of 1.3 g/cm³ is ordinary for a dense film, but p = 0.85 describes incomplete cure, and about 5 silanols per nm³ is far more than a finished low-k film should contain. For the partly cured film of part (e), X₃ = 0.56 is best read as the loop-free reference at the stated conversion, not as a value for a finished film. It measures connectivity; an elastic modulus would also require the forces between the atoms. The numerical output below gives the remaining values.

Computed results

```
IDEAL LAW AGAINST RANDOM NETWORKS
sites per network: 160000
p | X3 law | X3 network | gel law | gel network | loops/Si network
0.60 | 0.0370 | 0.0386 | 0.7037 | 0.6987 | 0.0193
0.70 | 0.1866 | 0.1879 | 0.9213 | 0.9212 | 0.0939
0.85 | 0.5585 | 0.5583 | 0.9945 | 0.9946 | 0.2791
0.95 | 0.8503 | 0.8503 | 0.9999 | 0.9998 | 0.4252
p = 0.40: largest cluster holds 0.00054 of Si; bare expression gives -0.125
EXAMPLE: PARTLY CURED METHYLSILSESQUIOXANE FILM
conversion p = 0.85, density = 1.3 g/cm3
finite-arm probability u = 0.1765, infinite-arm 1-u = 0.8235
three-path fraction of all Si = 0.5585
three-path fraction of gel Si = 0.5616
disjoint paths counted from 5000 sites to 9 bonds away:
  0 paths: law 0.0055, counted 0.0060
  1 paths: law 0.0769, counted 0.0760
  2 paths: law 0.3590, counted 0.3534
  3 paths: law 0.5585, counted 0.5646
mean sites within 9 bonds: tree 429, network 425
mass per Si unit = 71.17 g/mol
Si density = 11.00 per nm3
three-path site density = 6.14 per nm3
residual silanol density = 4.95 per nm3
change of X3 for p + 0.01 = 0.0283
error ratio per further bond = 0.3000
bonds needed for X3 within 0.001 = 5
SIZE OF NEGLECTED EFFECTS AT THE SAME p
rings hold 0.5 of Si: finite outer arm v = 0.2718
  X3 = 0.4910, counted 0.4842, relative change -12.1 %
  gel point with 0.5 of Si in rings: p = 0.6296
  gel point with 1.0 of Si in rings: p = 0.7778
  all Si in rings, largest cluster: 0.0015 at p = 0.75, 0.5541 at p = 0.80
closed cages hold 0.2 of Si: conversion of the rest = 0.8125
  X3 = 0.3641, network 0.3643, relative change -34.8 %
reactivity factor per bond 1.0: fully condensed Si 0.615, X3 = 0.559
reactivity factor per bond 0.5: fully condensed Si 0.563, X3 = 0.550
Si-Si spacing = 0.31 nm; loops forced by 13 bonds, radius 4.03 nm
  tree sites 3605, sites that fit 3016
```
